## Saw warp from thermal drift: which part of the ingot and roller expansion ends up in the wafer?

**Question.** I slice a GaAs ingot on a multi-wire saw. The wire web runs in the grooves of rollers with their own cooling circuit, so the ingot and the rollers drift in temperature by different amounts during one cut. Both are held axially at the same position. How do the two drifts combine into the warp of a wafer at a given distance from that position, measured along the feed direction? And does it help to hold the rollers at a perfectly constant temperature?

---

**Answer.** Let $x$ be the axial distance from the common fixed point and $z$ the depth of cut. The cut shifts relative to the crystal by

$$\delta(x,z)=x\left[\alpha_r\,\Delta T_r(z)-\alpha_i\,\Delta T_i(z)\right],$$

and the thermal warp along the feed direction is the range (maximum minus minimum) of what remains of $\delta$ after its least-squares straight line in $z$ has been subtracted. The derivation also answers the second question: constant roller temperature leaves the ingot's contribution in place, and a suitable roller drift can cancel it.

### 1. Premises and conventions

- The axis of the ingot is parallel to the roller axes. The coordinate $x$ runs along it, with $x=0$ at the common fixed point, and may have either sign.
- The reference state is the start of the cut. $\Delta T_i$ and $\Delta T_r$ are the temperature changes of ingot and rollers since then, so both vanish at $z=0$.
- At each moment the ingot has one uniform temperature, and all rollers share another. Both bodies expand freely from the fixed point, with constant axial coefficients $\alpha_i$ and $\alpha_r$.
- Each wire is straight, stays in the transverse plane of its grooves, and removes material at its current depth alone. The kerf has constant width $k$, centred on the wire.
- The depth $z$ labels points of the crystal in the reference state, from $z=0$ at entry to $z=D$ at exit. $\Delta T_i(z)$ and $\Delta T_r(z)$ are the values at the moment when the wire reaches that depth.
- The wafer is measured free of stress at the ingot's starting temperature. Sawing damage and released internal stress do not bend it.
- Warp refers to the median surface, midway between the two faces. The reference line is the least-squares line along the diameter parallel to the feed, with equal weight for equal intervals of depth.

I abbreviate the thermal strains as $\varepsilon_r=\alpha_r\Delta T_r(z)$ and $\varepsilon_i=\alpha_i\Delta T_i(z)$.

### 2. Where the wire meets the crystal

A groove that starts at $x$ is carried by the expanding roller to the machine position

$$x_{\text{wire}}=x(1+\varepsilon_r).$$

A crystal point with reference coordinate $X$ is carried to

$$x_{\text{crystal}}=X(1+\varepsilon_i).$$

The slots already sawn do not alter this second relation, because free expansion at uniform temperature scales every part of a body by the same factor, whatever its shape.

The wire cuts the crystal point that lies at the wire's position. Equating the two positions gives

$$X=x\,\frac{1+\varepsilon_r}{1+\varepsilon_i},\qquad X-x=x\,\frac{\varepsilon_r-\varepsilon_i}{1+\varepsilon_i}.$$

To first order in the strains, this is

$$\delta(x,z)=x(\varepsilon_r-\varepsilon_i)=x\left[\alpha_r\Delta T_r(z)-\alpha_i\Delta T_i(z)\right].$$

The first-order shift equals the full one times $1+\varepsilon_i$, so their relative difference is $\varepsilon_i$.

The signs follow from the geometry. An expanding roller carries the wire away from the fixed point, so the cut moves outward in the crystal. An expanding ingot carries its material outward past the wire, so the wire meets material that started closer to the fixed point.

**If the fixed points differ.** Suppose the ingot is held at $x=d$ instead. Its points then sit at $d+(X-d)(1+\varepsilon_i)$, and the same steps give, to first order,

$$\delta=x\varepsilon_r-(x-d)\varepsilon_i .$$

The extra term $d\,\varepsilon_i$ is the same for every wafer. For $d=0$ the shift is proportional to $x$, which is what the common fixed point provides.

### 3. From two cuts to one wafer

A wafer lies between two neighbouring wires with reference positions $x_1$ and $x_2=x_1+p$, where $p$ is the groove pitch. Its faces are the inner walls of the two kerfs. In crystal coordinates they lie at

$$X_1=\frac{x_1(1+\varepsilon_r)+k/2}{1+\varepsilon_i},\qquad X_2=\frac{x_2(1+\varepsilon_r)-k/2}{1+\varepsilon_i}.$$

In the mean of the two, the kerf cancels:

$$\frac{X_1+X_2}{2}=\frac{x_1+x_2}{2}\,\frac{1+\varepsilon_r}{1+\varepsilon_i}.$$

The median surface therefore has the shift $\delta(x,z)$ of section 2, with $x=(x_1+x_2)/2$. From here on, $x$ means this mean position.

The difference gives the thickness $t=X_2-X_1$. To first order,

$$t-(p-k)=p\,\varepsilon_r-(p-k)\,\varepsilon_i .$$

For given strains, the thickness error depends on the pitch and the kerf but not on the distance from the fixed point, whereas the shift of the median surface is proportional to that distance.

### 4. Removing the straight line

Put $s=z/D$, so that $0\le s\le1$, and write $\delta=x\,g(s)$ with

$$g(s)=\alpha_r\Delta T_r-\alpha_i\Delta T_i .$$

The least-squares line $a+b(s-\tfrac12)$ minimises

$$J(a,b)=\int_0^1\left[g(s)-a-b\left(s-\tfrac12\right)\right]^2ds .$$

Define the two moments

$$m_0=\int_0^1 g\,ds,\qquad m_1=\int_0^1\left(s-\tfrac12\right)g\,ds .$$

Since $\int_0^1(s-\tfrac12)\,ds=0$ and $\int_0^1(s-\tfrac12)^2ds=\tfrac1{12}$, expanding the square gives

$$J=\int_0^1g^2\,ds-2am_0-2bm_1+a^2+\frac{b^2}{12}.$$

Completing both squares gives

$$J=(a-m_0)^2+\frac{(b-12m_1)^2}{12}+\int_0^1g^2\,ds-m_0^2-12m_1^2 .$$

The unique minimum is at $a=m_0$ and $b=12m_1$. The residual is

$$h(s)=g(s)-m_0-12m_1\left(s-\tfrac12\right).$$

Multiplying $g$ by $x$ multiplies its fitted line and its residual by $x$. The thermal warp along the feed direction is therefore

$$\boxed{W(x)=|x|\left[\max_{0\le s\le1}h(s)-\min_{0\le s\le1}h(s)\right]}$$

Three consequences follow.

1. **A drift linear in depth causes no warp.** If $g$ is a straight line, then $h=0$. The cut surface is tilted but flat.
2. **The warp grows in proportion to $|x|$.** For an ingot of length $L$, the largest $|x|$ is $L$ if the fixed point is at one end and $L/2$ if it is in the middle. For the same drifts, the middle position halves the largest warp.
3. **The contributions combine with their signs.** The residual of a sum is the sum of the residuals, and the range of a sum is at most the sum of the ranges. The separate roller and ingot warps thus add up to an upper bound for $W$, and they can also cancel.

### 5. Closed form for three temperature readings

Take each drift to be the quadratic through its values at the start, middle and end of the cut. With $j=i$ or $r$,

$$\Delta T_j(s)=A_j\,s+4B_j\,s(1-s),$$

$$A_j=\Delta T_j(1),\qquad B_j=\Delta T_j\left(\tfrac12\right)-\tfrac12\Delta T_j(1).$$

Here $A_j$ is the end-to-end drift, and $B_j$ is the excess at mid-depth over the straight line joining the end values. Then

$$g(s)=G\,s+4C\,s(1-s),\qquad G=\alpha_rA_r-\alpha_iA_i,\qquad C=\alpha_rB_r-\alpha_iB_i .$$

The function $4s(1-s)$ is even about $s=\tfrac12$, so it contributes nothing to $m_1$. The linear term contributes $G/12$. Hence the fitted slope is $12m_1=G$. The mean is $m_0=G/2+2C/3$, because $\int_0^1 4s(1-s)\,ds=\tfrac23$. Subtracting the line leaves

$$h(s)=C\left[4s(1-s)-\tfrac23\right].$$

The bracket runs from $-\tfrac23$ at both ends to $+\tfrac13$ at mid-depth, a range of 1. Therefore

$$\boxed{W(x)=|x|\,\left|\alpha_rB_r-\alpha_iB_i\right|}$$

**The whole wafer gives the same value.** For a round ingot, let $u=2s-1$, and let $v$ be the transverse coordinate in units of the radius. The profile becomes

$$g=\frac G2+\frac G2\,u+C(1-u^2),$$

independent of $v$. Fit a plane $a+bu+cv$ over the unit disc with equal weight per area. The disc is symmetric under $u\to-u$ and under $v\to-v$, so the equations for $a$, $b$ and $c$ decouple as far as the slopes are concerned: $c=0$, and $b=G/2$ comes from the odd part of $g$. What remains is $C(1-u^2)$ plus a constant, whose range is again $|C|$.

**What roller cooling can do.** With constant roller temperature, $B_r=0$ and

$$W_0=|x|\,|\alpha_iB_i| .$$

For $\alpha_iB_i\neq0$, a roller drift lowers the warp below $W_0$ exactly when

$$0<\frac{\alpha_rB_r}{\alpha_iB_i}<2 ,$$

and it removes the warp when this ratio is 1. The cooling circuit should thus let the rollers follow the curved part of the ingot's drift, scaled by $\alpha_i/\alpha_r$.

### 6. Numerical illustration: GaAs ingot with cooled rollers

The following is a model of your setup. The expansion coefficients are assumed: $\alpha_i=$ 6 × 10⁻⁶ K⁻¹ for the ingot and $\alpha_r=$ 12 × 10⁻⁶ K⁻¹ for the rollers. The results therefore belong to the model and are not measured properties of GaAs.

The given conditions are an ingot diameter of 150 mm and a wafer at $x=$ 200 mm. Relative to the start, the ingot is warmer by 12 K at mid-depth and by 6 K at the end. The cooled rollers are warmer by 1 K at mid-depth and by 1 K at the end.

**Curved parts of the drifts.** These readings give $B_i=$ 9 K and $B_r=$ 0.500 K. The two strain coefficients are $G=$ −2.40 × 10⁻⁵ and $C=$ −4.80 × 10⁻⁵.

**Profile.** The formulas of section 5 give these values along the feed direction:

| $z$ (mm) | $\Delta T_i$ (K) | $\Delta T_r$ (K) | shift $\delta$ (µm) | residual $xh$ (µm) |
|---|---|---|---|---|
| 0 | 0 | 0 | 0 | 6.40 |
| 37.5 | 8.25 | 0.625 | −8.40 | −0.800 |
| 75 | 12 | 1 | −12 | −3.20 |
| 112 | 11.2 | 1.12 | −10.8 | −0.800 |
| 150 | 6 | 1 | −4.80 | 6.40 |

The negative shifts mean that the cut lies closer to the fixed point in the crystal than at the start.

**Warp.** The range of the residual is

$W=|x||C|=$ **9.60 µm**.

**Effect of removing the line.** The raw shift has its extremum where $G+4C(1-2s)=0$, that is, at $s=\tfrac12+G/(8C)=$ 0.562. Its range over the cut is 12.2 µm. The difference from $W$ is due to the tilt, which is not warp.

**Thickness.** For a given pitch of 0.8 mm and a kerf of 0.2 mm, the formula of section 3 gives a thickness change of −33.6 nm at mid-depth. Its magnitude is less than one hundredth of the warp, so the two faces are displaced almost together.

**Constant roller temperature.** With the same ingot drift and $B_r=0$, the warp would be 10.8 µm, which is larger than with the drifting rollers. Full cancellation requires a roller excess at mid-depth of $B_r=\alpha_iB_i/\alpha_r=$ 4.50 K. In this model, then, holding the rollers perfectly constant makes the wafer worse, while letting them follow the curved part of the ingot's drift, scaled by $\alpha_i/\alpha_r$, makes the thermal warp vanish to first order in the strains.